\section{The problem}

The Bethe-Salpeter equation describes an excitation as an electron and a hole that interact. With a static kernel it has the same matrix form as time-dependent Hartree-Fock theory (TDHF); the difference lies in the orbital energies and in the interaction $W$, which in TDHF is the bare Coulomb interaction $v$. A system with one electron is a strict trial for such a theory, because the answer is known from the one-electron Schr\"odinger equation.

Consider one electron in the field of fixed nuclei, with a Hamiltonian $h$ that is non-relativistic and does not act on spin. Atomic units are used: energies are in hartree (Ha) and lengths in bohr. The spin orbitals $\varphi_p(x)$, with $x=(\mathbf r,\sigma)$, are real and orthonormal. The electron occupies $\varphi_1$, the orbital of the Hartree-Fock ground state, with spin up. The labels $a,b$ denote the empty (virtual) spin orbitals of either spin. Coulomb integrals are written
\begin{equation}
(pq|rs)=\int\! dx\,dx'\,\varphi_p(x)\varphi_q(x)\,v(\mathbf r,\mathbf r')\,\varphi_r(x')\varphi_s(x'),
\qquad v=\frac{1}{|\mathbf r-\mathbf r'|},
\end{equation}
where $\int dx$ includes the sum over spin. An integral therefore vanishes if $p$ and $q$, or $r$ and $s$, have different spins.

In TDHF the orbital $\psi(x,t)$ of the electron obeys
\begin{equation}
i\,\partial_t\psi=F[\psi]\,\psi,\qquad F[\psi]=h+J[\psi]-K[\psi],
\label{eq:tdhf}
\end{equation}
with the Hartree and exchange operators
\begin{align}
J[\psi]\chi(x)&=\chi(x)\int\! dx'\,v\,\psi^*(x')\psi(x'),\label{eq:J}\\
K[\psi]\chi(x)&=\psi(x)\int\! dx'\,v\,\psi^*(x')\chi(x').\label{eq:K}
\end{align}
The static orbitals satisfy $F[\varphi_1]\varphi_p=\varepsilon_p\varphi_p$. For a weak disturbance write
\begin{equation}
\psi=e^{-i\varepsilon_1t}\Big[\varphi_1+\sum_a d_a(t)\varphi_a\Big].
\label{eq:ansatz}
\end{equation}
To first order in $d$, the equation of motion has the form
\begin{equation}
i\,\dot d_a=\sum_b\big(A_{ab}d_b+B_{ab}d_b^*\big).
\label{eq:motion}
\end{equation}

\begin{enumerate}
\item[(a)] Express $A$ and $B$ through orbital energies and Coulomb integrals.
\item[(b)] Evaluate $B$.
\item[(c)] Find the eigenvalues of $A$ and compare them with the true excitation energies. Which terms of $A$ do what?
\item[(d)] For the $1s\to2s$ excitation of hydrogen, calculate the Coulomb and exchange integrals by hand and follow the energy term by term.
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item For (a), only the change of $F$ caused by $d$ needs work. Insert $\varphi_1+\delta$ into \eqref{eq:J} and \eqref{eq:K}, let the result act on $\varphi_1$, and sort the terms into those with $d_b$ and those with $d_b^*$.
\item For (b), the orbitals are real, so the two factors in a product such as $\varphi_1\varphi_b$ may be exchanged.
\item For (c), do not try to calculate $\varepsilon_a$. Take the matrix element of $F$ between two virtuals and see what $\varepsilon_a$ is made of. Then ask what $J-K$ does to $\varphi_1$ itself.
\item For (d), use Gauss's law: the potential of a spherical charge distribution follows from the charge enclosed within radius $r$.
\end{enumerate}

\section{Solution}

\subsection{(a) The matrices}

Insert \eqref{eq:ansatz} into \eqref{eq:tdhf}, cancel the phase factor and project on $\varphi_a$:
\begin{equation}
i\,\dot d_a=\langle a|F[\psi]-\varepsilon_1|\varphi_1+\delta\rangle,\qquad \delta=\sum_b d_b\varphi_b .
\end{equation}
A component of $\delta$ along $\varphi_1$ is not needed. Its real part is fixed by normalization and is of second order, and its imaginary part is a change of phase, which leaves $F$ unchanged and affects the projection on $\varphi_a$ only in second order.

The zeroth-order term is $\langle a|F[\varphi_1]-\varepsilon_1|1\rangle=0$. The first-order terms are
\begin{equation}
i\,\dot d_a=(\varepsilon_a-\varepsilon_1)d_a+\langle a|\delta J-\delta K|1\rangle .
\end{equation}
The density changes by $\delta^*\varphi_1+\varphi_1\delta$, so
\begin{equation}
\langle a|\delta J|1\rangle=\sum_b(d_b+d_b^*)\,(a1|1b).
\end{equation}
In $K$, the orbital $\psi$ occurs once outside the integral and once, conjugated, inside it:
\begin{align}
\delta K\,\varphi_1(x)&=\delta(x)\int\! dx'\,v\,\varphi_1(x')^2+\varphi_1(x)\int\! dx'\,v\,\delta^*(x')\varphi_1(x'),\nonumber\\
\langle a|\delta K|1\rangle&=\sum_b d_b\,(ab|11)+\sum_b d_b^*\,(a1|b1).
\end{align}
Collecting the coefficients of $d_b$ and $d_b^*$ gives
\begin{align}
A_{ab}&=(\varepsilon_a-\varepsilon_1)\delta_{ab}+(a1|1b)-(ab|11),\label{eq:A}\\
B_{ab}&=(a1|1b)-(a1|b1).\label{eq:B}
\end{align}

In the language of the Bethe-Salpeter equation, $-(ab|11)$ is the direct term, the attraction between the excited electron and the hole left in $\varphi_1$. The term $+(a1|1b)$ is the exchange term. The names are crossed with respect to their origin: the direct term comes from the exchange operator $K$, and the exchange term from the Hartree operator $J$.

To find the frequencies, set $d_a=X_ae^{-i\omega t}+Y_a^*e^{i\omega t}$ in \eqref{eq:motion} and compare the coefficients of the two exponentials. For real $A$, $B$ and $\omega$,
\begin{equation}
AX+BY=\omega X,\qquad BX+AY=-\omega Y.
\label{eq:casida}
\end{equation}

\subsection{(b) The matrix $B$}

Since $\varphi_1\varphi_b=\varphi_b\varphi_1$, the two integrals in \eqref{eq:B} are equal, and
\begin{equation}
B_{ab}=0\quad\text{for all }a,b .
\end{equation}
For two spin-up virtuals, two non-zero numbers cancel. If $a$ or $b$ has spin down, each integral vanishes by itself.

In a many-electron system $B$ couples the ground state to double excitations, in which two electrons are lifted at once. One electron cannot do this. With $B=0$, equations \eqref{eq:casida} separate, and the excitation energies are the eigenvalues of $A$.

\subsection{(c) The eigenvalues of $A$}

Put $\psi=\chi=\varphi_1$ in \eqref{eq:J} and \eqref{eq:K}. Both expressions become $\varphi_1(x)\int dx'\,v\,\varphi_1(x')^2$, so
\begin{equation}
(J-K)\varphi_1=0,\qquad h\varphi_1=\varepsilon_1\varphi_1 .
\label{eq:occ}
\end{equation}
The occupied orbital does not repel itself. It is an eigenfunction of $h$. Since the Hartree and exchange energies cancel, the Hartree-Fock energy of one electron is $\langle\varphi_1|h|\varphi_1\rangle$. The Hartree-Fock ground state minimizes it and is therefore the lowest eigenfunction of $h$, so $\varepsilon_1=E_1$ is the exact ground-state energy.

A virtual orbital is not protected in this way. Its matrix elements are
\begin{equation}
\varepsilon_a\delta_{ab}=\langle a|F|b\rangle=h_{ab}+(ab|11)-(a1|1b).
\label{eq:virt}
\end{equation}
It feels the repulsion of an electron in $\varphi_1$, reduced by exchange if the spins are parallel. This is the energy of a second electron added to the system. For an excitation the repulsion is spurious, because the electron that is to be excited is the one that sits in $\varphi_1$.

Insert \eqref{eq:virt} into \eqref{eq:A}:
\begin{align}
A_{ab}&=h_{ab}+(ab|11)-(a1|1b)-\varepsilon_1\delta_{ab}+(a1|1b)-(ab|11)\nonumber\\
&=h_{ab}-\varepsilon_1\delta_{ab}.
\label{eq:exactA}
\end{align}
The direct term removes the repulsion $(ab|11)$. The exchange term restores the amount $(a1|1b)$ by which Fock exchange had lowered the virtual. For spin-down virtuals the integrals $(a1|1b)$ are absent from both places, and the direct term does all the work.

By \eqref{eq:occ}, $h_{a1}=\varepsilon_1\langle a|1\rangle=0$, so $h$ does not couple $\varphi_1$ to the virtuals. Diagonalizing $h$ among the virtuals therefore gives all its remaining eigenvalues $E_n$, and the eigenvalues of $A$ are
\begin{equation}
\omega_n=E_n-E_1 .
\end{equation}
These are the exact excitation energies. In a finite basis they are exact for the matrix of $h$ in that basis, and the error of the basis remains. The space spanned by the spin-down virtuals contains a copy of $\varphi_1$ with reversed spin. It is not itself one of these virtuals, which are eigenfunctions of $h+J$, but it is an eigenvector of $A$ and gives $\omega=0$, as it should, since $h$ does not act on spin and the ground state is a doublet.

There is a shorter view of the same result. Setting $\chi=\psi$ in \eqref{eq:J} and \eqref{eq:K} gives $J[\psi]\psi=K[\psi]\psi$ for any $\psi$, so \eqref{eq:tdhf} is the Schr\"odinger equation $i\partial_t\psi=h\psi$, for strong disturbances as well as weak ones. The argument needs full exchange with the same interaction as in $J$. If either is changed, the cancellation is no longer guaranteed.

\subsection{(d) Hydrogen, $1s\to2s$}

Let $u$ be the $2s$ orbital with spin up. The radial functions are
\begin{equation}
R_1=2e^{-r},\qquad R_2=\tfrac{1}{\sqrt2}\Big(1-\frac r2\Big)e^{-r/2},
\end{equation}
and the integrals needed are $J_{2s}=(uu|11)$ and $K_{2s}=(u1|1u)$.

\paragraph{Coulomb integral.} The $1s$ charge within radius $r$ is $q_1(r)=\int_0^r4s^2e^{-2s}ds=1-(1+2r+2r^2)e^{-2r}$. The potential that vanishes at infinity and satisfies $-\Phi'=q_1/r^2$ is
\begin{equation}
\Phi(r)=\frac1r-\Big(1+\frac1r\Big)e^{-2r}.
\end{equation}
Average it over $R_2^2=\frac12(1-r+\frac14r^2)e^{-r}$ with weight $r^2$. The first term gives
\begin{equation}
\frac12\int_0^\infty\! r\Big(1-r+\frac{r^2}{4}\Big)e^{-r}dr=\frac12\Big(1-2+\frac64\Big)=\frac14 .
\end{equation}
In the second, $(r^2+r)(1-r+\frac14r^2)=r-\frac34r^3+\frac14r^4$. With $\int_0^\infty r^ne^{-3r}dr=n!/3^{n+1}$,
\begin{equation}
J_{2s}=\frac14-\frac12\Big(\frac19-\frac34\cdot\frac{2}{27}+\frac14\cdot\frac{8}{81}\Big)=\frac14-\frac{13}{324}=\frac{17}{81}\approx0.2099 .
\end{equation}

\paragraph{Exchange integral.} This is the repulsion of the distribution $\rho=R_1R_2=\sqrt2\,(1-\frac r2)e^{-3r/2}$ with itself. Its enclosed charge is
\begin{equation}
q(r)=\int_0^r\! s^2\rho(s)\,ds=\frac{\sqrt2}{3}\,r^3e^{-3r/2},
\end{equation}
as differentiation confirms. Let $\Phi_\rho$ be the potential of $\rho$, with $\Phi_\rho'=-q/r^2$. Since $q$ vanishes at $0$ and at infinity, integration by parts gives
\begin{equation}
K_{2s}=\int_0^\infty\! q'\,\Phi_\rho\,dr=\int_0^\infty\!\frac{q^2}{r^2}\,dr=\frac29\int_0^\infty\! r^4e^{-3r}dr=\frac29\cdot\frac{8}{81}=\frac{16}{729}\approx0.0219 .
\end{equation}

\paragraph{Energy balance.} From $E_n=-1/(2n^2)$ the bare excitation energy is $\frac12-\frac18=\frac38$. The Fock operator places the $2s$ orbital at
\begin{equation}
\langle u|F|u\rangle-\varepsilon_1=0.37500+0.20988-0.02195=0.56293\ \text{Ha}
\end{equation}
above the occupied level. This is more than the ionization energy of $0.5$ Ha, although $2s$ is a bound state. The direct term lowers the value to $0.56293-0.20988=0.35305$ Ha. The exchange term raises it to $0.35305+0.02195=0.37500$ Ha, which is the exact result.

\paragraph{The full matrix.} The $2s$ orbital is not itself a Hartree-Fock virtual, so a calculation has to find it by diagonalizing $A$. This was done numerically with Gaussian functions of 13 $s$ shells and 8 $p$ shells, with exponents $0.004\times2.6^k$ bohr$^{-2}$, $k=0,1,2,\dots$ The occupied level is $-0.499995$ Ha. The lowest spin-up virtuals lie at $+0.0057$ Ha ($s$) and $+0.0086$ Ha ($p$), so in this basis the added electron is not bound. The corresponding orbital-energy gaps are $0.5057$ and $0.5086$ Ha. The lowest eigenvalues of $A$ are
\begin{align}
\omega(1s\to2s)&=0.375002\ \text{Ha}=10.204\ \text{eV},\nonumber\\
\omega(1s\to2p)&=0.375001\ \text{Ha}=10.204\ \text{eV},
\end{align}
against the exact $\frac38$ Ha. The remaining difference of one or two millionths of a hartree is due to the basis. It is smaller than the error of the individual levels: the occupied level is about five millionths too high, the $n=2$ levels are too high by slightly more, and the two errors partly cancel in the difference. The vanishing of $B$ is not due to small integrals: among these virtuals, elements of $(a1|1b)$ reach $0.076$ Ha.

\section{Variation 1: a single virtual orbital}

\emph{Suppose the excited state is described by one Hartree-Fock virtual $\varphi_a$, so that the energy is the diagonal element $A_{aa}$. Is the result still exact?}

By \eqref{eq:exactA}, $A_{aa}=\langle a|h|a\rangle-E_1$. The spurious repulsion is gone, but $\varphi_a$ is in general not an eigenfunction of $h$. Expand it in the excited eigenfunctions $\chi_n$ of $h$ in the basis, $\varphi_a=\sum_nc_n\chi_n$ with $\sum_nc_n^2=1$. Then
\begin{equation}
A_{aa}=\sum_nc_n^2\,(E_n-E_1)\ \ge\ \min_n\,(E_n-E_1),
\end{equation}
where $n$ runs over states with the symmetry and spin of $\varphi_a$. The diagonal element is an upper bound to the lowest excitation energy of that symmetry in the basis.

For the lowest $s$ virtual of the hydrogen calculation, the orbital-energy gap of $0.5057$ Ha drops to $A_{aa}=0.4364$ Ha. This is still $0.0614$ Ha, or 16\%, above the eigenvalue $0.3750$ Ha. The virtuals describe an unbound added electron, and several of them must be mixed to build the compact $2s$ orbital: no single one has a weight above $0.48$ in it. It is the eigenvalues of $A$ that are exact, not its diagonal.

\section{Variation 2: a static screened direct term}

\emph{Keep the Hartree-Fock orbital energies, but replace $v$ by a static screened interaction $W$ in the terms that come from $\delta K$, as in the Bethe-Salpeter equation. What happens to $A$ and $B$?}

Let $\Delta=v-W$, and write $(pq|\Delta|rs)$ for the integral with $\Delta$ in place of $v$. The terms from $\delta K$ are $-(ab|W|11)$ in $A$ and $-(a1|W|b1)$ in $B$. With $W=v-\Delta$,
\begin{align}
A^W_{ab}&=h_{ab}-\varepsilon_1\delta_{ab}+(ab|\Delta|11),\\
B^W_{ab}&=(a1|\Delta|b1).
\end{align}
The orbital energies contain the bare repulsion, while the kernel now removes only a screened part of it.

Is $\Delta$ different from zero when there is one electron? In the random-phase approximation (RPA) it is. A static potential $w$ changes the occupied orbital by $-\sum_a\varphi_a w_{a1}/D_a$, with $D_a=\varepsilon_a-\varepsilon_1$ and spin-up $a$. The density changes by
\begin{equation}
\delta n=-2\sum_a\varphi_1\varphi_a\,\frac{w_{a1}}{D_a},
\end{equation}
and $w$ must be the external potential plus the Hartree potential of $\delta n$. Keep one virtual for illustration, with $V=(a1|1a)$, and let the external charge be $\varphi_1\varphi_a$. Then
\begin{equation}
w_{a1}=V-\frac{2V}{D}\,w_{a1}\ \Rightarrow\ w_{a1}=\frac{V}{1+2V/D},\qquad
B^W=V-w_{a1}=\frac{2V^2}{D+2V}>0 .
\end{equation}
The electron screens its own interaction with the hole it leaves behind. No other electron is present that could do so, and this self-screening is an error of the approximation.

For hydrogen, $W$ was calculated with all spin-up virtuals of the same basis, and \eqref{eq:casida} was diagonalized with $A^W$ and $B^W$. The elements of $B^W$ reach $0.014$ Ha. The excitation energies become $10.32$ eV for $2s$ and $10.29$ eV for $2p$, which is $0.12$ eV and $0.09$ eV above the unscreened results. The exact degeneracy of the two levels is lost as well.

These numbers belong to this model. In a $GW$ calculation followed by the Bethe-Salpeter equation, the orbital energies would also be changed by screening, and the total error could be larger or smaller.
